# Why a Triplet Defect's Hyperfine Constant Needs Division by 2S

An electron bound to a shallow donor in GaAs shifts the resonance of an arsenic nucleus beside the donor. Put a second donor 60 nm away, let the two electrons form a triplet, and ask for the hyperfine constant of the same nucleus. The total spin density there has hardly changed, since the second electron is far away. If the constant were a fixed number times the total spin density, it would hardly change either. In fact it falls to half.

## The coupling of one electron

The algebra uses atomic units; $\alpha$ is the fine-structure constant and $m_p$ the proton mass in electron masses. With $g_e>0$, the electron moment is $-(g_e/2)\,\mathbf s$ and the nuclear moment is $(g_N/2m_p)\,\mathbf I$.

Let an electron cloud carry a spherical magnetisation $M(r)\hat{\mathbf z}$ around the nucleus. Its current is $\nabla\times(M\hat{\mathbf z})=M'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}$. The Biot–Savart law, with prefactor $\alpha^2$, gives at the origin

$$
\mathbf B(0)=\alpha^2\int d^3r\,\frac{M'(r)}{r^2}\,(\hat{\mathbf r}\times\hat{\mathbf z})\times(-\hat{\mathbf r}).
$$

The vector product equals $\hat{\mathbf r}(\hat{\mathbf r}\cdot\hat{\mathbf z})-\hat{\mathbf z}$, whose $z$ component is $-\sin^2\theta$. The angular integral of $\sin^2\theta$ is $8\pi/3$, and the factor $r^2$ of the volume element cancels the denominator:

$$
B_z(0)=-\frac{8\pi}{3}\alpha^2\int_0^\infty M'(r)\,dr=\frac{8\pi}{3}\alpha^2M(0).
$$

Here $\mathbf M(0)=-(g_e/2)|\psi(\mathbf R)|^2\mathbf s$, where $\mathbf R$ is the nuclear position. The energy is minus the nuclear moment times the field, so the two minus signs cancel:

$$
H_c=W|\psi(\mathbf R)|^2\,\mathbf s\cdot\mathbf I,\qquad
W=\frac{8\pi}{3}\alpha^2\,\frac{g_e}{2}\,\frac{g_N}{2m_p}=\frac{2\pi}{3}\alpha^2\frac{g_eg_N}{m_p}.
$$

For several electrons this becomes

$$
H_c=W\sum_i\delta(\mathbf r_i-\mathbf R)\,\mathbf s_i\cdot\mathbf I. \tag{1}
$$

The hyperfine constant $A$ is defined differently: it multiplies the total electron spin, $H=A\,\mathbf S\cdot\mathbf I$. For one electron $\mathbf S=\mathbf s$, and the lone donor has $A_1=W|\psi(\mathbf R)|^2$.

## The counter-example: two electrons in a triplet

A triplet state is an antisymmetric spatial function $\Phi(\mathbf r_1,\mathbf r_2)$ times a symmetric spin function. Both electrons have the same probability density at the nucleus,

$$
p(\mathbf R)=\int|\Phi(\mathbf R,\mathbf r)|^2d^3r=\tfrac12 n(\mathbf R),
$$

where $n$ is the total electron density. Averaging (1) over $\Phi$ gives

$$
H=W\,\frac{n(\mathbf R)}{2}\,(\mathbf s_1+\mathbf s_2)\cdot\mathbf I
=\frac{W n(\mathbf R)}{2}\,\mathbf S\cdot\mathbf I .
$$

In the state $M_S=1$ both spins point up, so the spin density $\rho_s=n_\uparrow-n_\downarrow$ equals $n$. Therefore

$$
A_{\rm triplet}=\tfrac12 W\rho_s(\mathbf R). \tag{2}
$$

To see how $\rho_s$ compares with the lone donor's density, take real, normalised one-electron functions $a$ and $b$ on the two donors, with overlap $\sigma$. The normalised antisymmetric product is

$$
\Phi=\frac{a(\mathbf r_1)b(\mathbf r_2)-b(\mathbf r_1)a(\mathbf r_2)}{\sqrt{2(1-\sigma^2)}} .
$$

Squaring, integrating over $\mathbf r_2$ and multiplying by two gives

$$
\rho_s=\frac{a^2+b^2-2\sigma ab}{1-\sigma^2}. \tag{3}
$$

Near the first donor, with $b\ll a$ and $\sigma\ll1$, this is nearly $a^2$. The density stays and the constant halves.

### Numbers for GaAs

The model uses rough typical values: effective mass 0.067 electron masses, relative permittivity 12.9, and lattice constant 0.565 nm. The donor radius is then 10.19 nm and the binding energy 0.00548 eV. The nucleus, arsenic with $I=3/2$ and $g_N=0.96$, sits 0.245 nm from the first donor, perpendicular to the pair axis.

In effective-mass theory the wavefunction is a slow envelope times the band-edge Bloch function. The density at the nucleus is the envelope density times a Bloch enhancement, taken as 4400. The free-electron $g_e$ belongs in $W$, because the band edge is treated as $s$-like with an ordinary spin. The band value $-0.44$ enters the electron Zeeman energy. In laboratory units,

$$
4.708\times10^{-10}\times4400=2.07\times10^{-6}\ \text{eV nm}^3 .
$$

The envelope problem of the two electrons was solved by full configuration interaction in a finite Gaussian basis. This treats their correlation within that basis; it leaves out the atomic structure of the donors and whatever the basis cannot describe. The envelope density at the nucleus is $2.868\times10^{-4}$ nm$^{-3}$ for the lone donor, and the triplet spin density is $2.873\times10^{-4}$ nm$^{-3}$. Hence

$$
A_1=2.0715\times10^{-6}\times2.868\times10^{-4}=5.94\times10^{-10}\ \text{eV},
$$

$$
A_{\rm triplet}=\tfrac12\times2.0715\times10^{-6}\times2.873\times10^{-4}=2.98\times10^{-10}\ \text{eV}.
$$

These are 0.144 MHz and 0.072 MHz. Without the division the triplet would be assigned $5.95\times10^{-10}$ eV, practically the lone-donor value.

The density ratio, triplet to lone donor, is 1.0017; a larger basis lowers it by about 0.0001. Formula (3) with $\sigma=0.0511$ gives 1.0023, mostly from the factor $1/(1-\sigma^2)=1.0026$. The simple product thus gives a small excess of the same order as the correlated calculation.

## What the nucleus feels and what the constant means

In a field $B$ strong enough to fix the electron spin projection $M_S$, the part of the energy that depends on the nuclear projection $m_I$ is, to first order in $A$ and with the electric quadrupole coupling of the nucleus left out,

$$
E(m_I)=\left(AM_S-\frac{g_N}{2m_p}B\right)m_I ,
$$

so neighbouring nuclear levels are $|g_NB/2m_p-AM_S|$ apart. By (2), the triplet at $M_S=1$ has the shift $AM_S=W\rho_s/2$. The lone donor at $M_S=1/2$ has $A_1/2=W|\psi|^2/2$, the same expression in terms of spin density. The hyperfine field at the nucleus in the fully aligned state does follow the total spin density with a fixed prefactor. The constant $A$ is that effect per unit of $M_S$, and a triplet has twice as much $M_S$.

This can be read from energy levels without using (2). The Hamiltonian (1), taken between the lowest singlet and the three triplet states, together with the four nuclear states, was diagonalised with the exchange splitting included. At 0.1 T the nuclear Zeeman energy is $3.026\times10^{-9}$ eV, and the spacings are:

- triplet, $M_S=+1$: $2.729\times10^{-9}$ eV;
- triplet, $M_S=0$: $3.026\times10^{-9}$ eV;
- triplet, $M_S=-1$: $3.324\times10^{-9}$ eV;
- lone donor, $M_S=+1/2$: $2.729\times10^{-9}$ eV.

Half the difference between the $M_S=-1$ and $M_S=+1$ spacings is $2.98\times10^{-10}$ eV, the divided constant. The undivided one would put the $M_S=+1$ spacing at $2.431\times10^{-9}$ eV, twice as far from the Zeeman value.

Zero field offers a second reading. With $\mathbf F=\mathbf S+\mathbf I$, squaring gives $\mathbf S\cdot\mathbf I=\tfrac12[F(F+1)-S(S+1)-I(I+1)]$. For $S=1$, $I=3/2$, the levels $F=5/2,\,3/2,\,1/2$ lie at $\tfrac32A$, $-A$ and $-\tfrac52A$, so the outer two are $4A$ apart. A quarter of that distance in the diagonalised levels is again $2.98\times10^{-10}$ eV. This pattern belongs to a pair coupled to one nucleus only; in real GaAs the much larger field of the other host nuclei, estimated below, would hide it.

## The general statement

Let the electrons be in one spin multiplet $S>0$ with no further degeneracy, separated from other multiplets by much more than the hyperfine energy. Leave out spin–orbit contributions. Let $\rho_s$ be the spin density of the $M_S=S$ state, so that $\int\rho_s\,d^3r=2S$. Then, to first order in the hyperfine coupling,

$$
\boxed{A=\frac{2\pi}{3}\alpha^2\,\frac{g_eg_N}{m_p}\,\frac{\rho_s(\mathbf R)}{2S}} \tag{4}
$$

**Proof.** Write $\mathbf V=\sum_if(\mathbf r_i)\mathbf s_i$ with a real function $f$; the contact term has $f=\delta(\mathbf r-\mathbf R)$. Total spin commutes with positions and rotates each $\mathbf s_i$, hence

$$
[S_z,V_+]=V_+,\qquad [S_+,V_+]=0,\qquad [S_-,V_+]=-2V_z ,
$$

where $V_+=V_x+iV_y$. The first relation says that $V_+$ raises $M$ by one. Define, within the multiplet,

$$
v_M=\langle M+1|V_+|M\rangle,\qquad t_M=\langle M+1|S_+|M\rangle .
$$

Since $\mathbf S$ does not lead out of the multiplet, the second relation, taken between $\langle M+2|$ and $|M\rangle$, reads

$$
t_{M+1}v_M=v_{M+1}t_M\quad\Rightarrow\quad \frac{v_M}{t_M}=\frac{v_{M+1}}{t_{M+1}}\equiv c .
$$

Thus $V_+=cS_+$ inside the multiplet. For $S=1/2$ there is one such element, and it defines $c$. The third relation now gives

$$
V_z=-\tfrac12[S_-,V_+]=-\tfrac12c\,[S_-,S_+]=cS_z .
$$

As $V_z$ is Hermitian, $c$ is real, and the adjoint of $V_+=cS_+$ gives $V_-=cS_-$. All components therefore obey $\mathbf V=c\,\mathbf S$.

To find $c$, take the state $M_S=S$. Each up electron contributes $+\tfrac12$ and each down electron $-\tfrac12$, so for the contact term

$$
\langle V_z\rangle=\tfrac12\rho_s(\mathbf R)=cS
\quad\Rightarrow\quad c=\frac{\rho_s(\mathbf R)}{2S}.
$$

Inserting $\mathbf V=c\,\mathbf S$ in $H_c=W\mathbf V\cdot\mathbf I$ gives (4). $\square$

The factor 2 combines the electron's spin one half with the counting of $\rho_s$ in electrons; the factor $S$ comes from replacing individual spins by the total spin. For $S=1/2$ the divisor is one, which is why a formula tried on doublets alone cannot reveal the omission. For $S=1$, $3/2$ and $2$, the undivided constant is too large by factors of 2, 3 and 4.

### The dipolar part and negative densities

With $\mathbf x=\mathbf r-\mathbf R$ and $K=3W/8\pi$, the dipolar interaction is also a sum of functions of position times $\mathbf s_i$. The proof applies to each component and gives the tensor

$$
T_{ab}=\frac{K}{2S}\int\rho_s(\mathbf r)\,\frac{3x_ax_b-x^2\delta_{ab}}{x^5}\,d^3r ,
$$

where a vanishing sphere around the nucleus is excluded, its content being the contact term.

Nothing in the proof requires all spins to be parallel. Take a central spin coupled antiferromagnetically to three others, with total $S=1$. The outer spins form a spin 3/2, and the $M_S=1$ state is $\alpha_1|\tfrac12\rangle|{\uparrow}\rangle+\alpha_2|\tfrac32\rangle|{\downarrow}\rangle$, the second factor being the central spin. The raising operator must annihilate it, so $\alpha_2+\sqrt3\,\alpha_1=0$. Normalisation gives $\alpha_1^2=1/4$ and $\alpha_2^2=3/4$. The central spin density, integrated over its site, is $1/4-3/4=-1/2$. The coupling there is negative, and it too is divided by $2S=2$.

This model and four others, with $S$ from 1/2 to 2, were coupled to a spin-1/2 nucleus through random symmetric tensors a few times $10^{-5}$ of the exchange energies. In every case the directly computed levels agreed with the projected Hamiltonian within $10^{-3}$ of their spread. The undivided tensors gave a spread $2S$ times the direct one.

## Where the result needs care

**The state used.** From $V_z=cS_z$, the spin density at projection $M_S$ is $M_S/S$ times that at $M_S=S$. For a pure multiplet one may therefore divide by $2M_S$, the integral of the spin density supplied. At $M_S=0$ the density vanishes and carries no information. A density already normalised to one must not be divided again. A broken-symmetry determinant mixes several total spins, and dividing its density by $2M_S$ is then no longer covered by the proof.

**The separation of multiplets.** The computed singlet–triplet splitting is $1.3\times10^{-5}$ eV, with the singlet lower; omitting $d$ functions from the basis changes it by about 2%, and larger bases with more polarisation functions raise it by 1 to 2%. It exceeds $A_1$ by a factor of about $2\times10^4$. A stronger disturbance is the random field of all host nuclei, estimated at $9.5\times10^{-8}$ eV per Cartesian component for each donor by giving every nucleus the arsenic coupling. Two independent fields of this size mix the singlet and the $M_S=0$ triplet with amplitude $9.5\times10^{-8}/(\sqrt2\times1.31\times10^{-5})\approx0.005$, a probability of about $3\times10^{-5}$. The transverse components mix in the $M_S=\pm1$ states to a similar degree, for a total of about $8\times10^{-5}$. The splitting decays roughly exponentially with distance and drops to the size of the random field already near 90 nm. Well beyond that distance the two spins become independent, and the nucleus again shows $A_1$. A magnetic field can also spoil the separation. The electron Zeeman energy is $2.5\times10^{-6}$ eV at 0.1 T; with the splitting held fixed, one triplet level would meet the singlet near 0.5 T.

**The real material.** A donor radius near 10 nm and a binding energy of 5 to 6 meV are typical of shallow donors in GaAs. The absolute constants are less certain than their ratio, because the Bloch enhancement enters them linearly. A central-cell shift of $10^{-4}$ eV is only 1.8% of the binding energy, but it can matter much more for a nucleus this close to the donor, because a short-range attraction raises the envelope mainly near its centre. Modelled as a Gaussian well of range 0.1 to 1 nm, adjusted to give this shift, it raises the lone donor's envelope density at the nucleus by roughly 50% for the shortest range and 15 to 20% for the longest. Effective-mass theory is itself doubtful at such short distances, so these figures only indicate the size of the uncertainty in the absolute constants. The division by $2S$ is unaffected. An arsenic nucleus beside a charged donor also feels an electric field gradient. The resulting quadrupole coupling, left out here, is not small. For a quadrupole moment of 0.31 barn, a point charge at the bond length gives a splitting of about $2\times10^{-10}$ eV if screened by the bulk permittivity and about $3\times10^{-9}$ eV, the size of the nuclear Zeeman energy at 0.1 T, if unscreened; the response of the bonds can raise it further. The nuclear spacings and zero-field levels given above therefore belong to the model, not to a real nucleus at this site. It acts on the nuclear spin alone and leaves (4) unchanged. In doped material the pair may also fail to be isolated. If a third distant donor joined in a state with $S=3/2$, formula (4) without overlap would give $A_1/3\approx2.0\times10^{-10}$ eV, a third below the pair value.

**The measurement.** At 1.5 K the thermal energy, $1.3\times10^{-4}$ eV, is well above the splitting, and the triplet holds about 73% of the population if the magnetic field is ignored. The random host field is some 300 times larger than the triplet constant, so one nucleus is not resolved in the electron resonance line. The constant belongs to nuclear or double resonance, provided the electron state lasts long compared with $h/A$, about 14 µs. If it changes much faster than this, the nucleus responds to the average of $M_S$, and the separate spacings listed above merge.

The numerical output below gives the remaining inputs and the sizes of the smaller neglected effects.

## Computed results

```
Contact field / (mu0 M(0)), integrated: 0.66667
Spin models: S, lowest local spin density, undivided/direct
  antiferro chain of 3: 0.5, -0.278, 1.000
  ferro pair: 1.0, 1.000, 2.000
  antiferro star of 4: 1.0, -0.500, 2.000
  ferro chain of 3: 1.5, 1.000, 3.000
  ferro chain of 4: 2.0, 1.000, 4.000
Inputs (rough typical GaAs values)
  effective mass: 0.067 m_e; permittivity: 12.9
  lattice constant: 0.565 nm; gap: 1.52 eV
  band g factor: -0.44; As nuclear g factor: 0.96
  As nuclear spin: 1.5
  Bloch enhancement at As: 4400
  central-cell shift: 1.0e-04 eV
  donor distance: 60.0 nm; field: 0.1 T
  temperature: 1.5 K
Donor radius: 10.19 nm; binding: 0.00548 eV
Nucleus to near donor: 0.245 nm
Donor distance / donor radius: 5.889
Contact strength W, free electron: 4.7080e-10 eV nm^3
W times Bloch enhancement: 2.0715e-06 eV nm^3
Integral of triplet spin density: 2.0000
Envelope density, lone: 2.8679e-04 nm^-3
Envelope spin density, triplet: 2.8730e-04 nm^-3
Density ratio triplet/lone: 1.0017
Same ratio, product of 1s clouds: 1.0023
Singlet-triplet splitting: 1.308e-05 eV
Splitting without d functions, relative: 0.9825
A, lone donor: 5.9410e-10 eV = 0.14365 MHz
A, triplet, divided by 2S: 2.9757e-10 eV = 0.07195 MHz
A, triplet, undivided (wrong): 5.9514e-10 eV = 0.14390 MHz
A from zero-field levels: 2.9757e-10 eV
A from levels in the field: 2.9757e-10 eV
Undivided / direct: 2.0000
Triplet / lone: 0.5009
Nuclear Zeeman energy: 3.0264e-09 eV
Nuclear spacing, triplet M=+1: 2.7288e-09 eV
Nuclear spacing, triplet M=0: 3.0263e-09 eV
Nuclear spacing, triplet M=-1: 3.3239e-09 eV
Nuclear spacing, lone M=+1/2: 2.7293e-09 eV
Nuclear spacing, lone M=-1/2: 3.3234e-09 eV
Wrong spacing at M=+1: 2.4312e-09 eV
Donor overlap: 0.0511
Random host-nuclear field, rms: 9.46e-08 eV
Singlet admixture from it: 2.6e-05
Electron Zeeman energy: 2.547e-06 eV
Random field / electron Zeeman: 0.037
Thermal energy: 1.293e-04 eV
Triplet population, field ignored: 0.731
Boltzmann factor of n=2 donor level: 1.6e-14
Cyclotron energy / (2 binding): 0.0158
Binding / gap (nonparabolicity): 0.0036
Central-cell shift / binding: 0.018
Distant-electron dipole / A: 8.7e-07
```
